# Inverse-volume energy of a charged dipolar density in a cubic cell: a program that tests the result

```python
"""Energy of a localized charge density repeated in a cubic cell of side L.

Result under test (uniform background, zero mean potential):
  E_per - E_iso = (k/eps) * [-alpha*q^2/(2L) + 2*pi*(q*Q - p^2)/(3L^3)] + O(L^-5)
q: net charge (e); p: dipole (e nm); Q: integral of density*r^2 (e nm^2);
k = e^2/(4 pi eps0) in eV nm; eps: dielectric constant; alpha: Madelung constant.
The combination I = q*Q - p^2 must not depend on the origin.
Densities are sums of Gaussians with charges, centres and widths (nm).
"""
import numpy as np
from scipy import constants as const
from scipy.special import erf, erfc, eval_legendre

pi = np.pi
k_e = const.e / (4 * pi * const.epsilon_0) * 1e9


def integer_grid(n):
    m = np.arange(-n, n + 1)
    g = np.array(np.meshgrid(m, m, m, indexing="ij")).reshape(3, -1).T
    return g[np.any(g != 0, axis=1)].astype(float)


def regular_kernel(r, eta=2.0):
    """Periodic potential of a unit charge minus 1/r, for unit cell side."""
    r = np.asarray(r, float)
    dist = np.linalg.norm(r - integer_grid(4), axis=1)
    g = 2 * pi * integer_grid(5)
    g2 = np.sum(g**2, axis=1)
    r0 = np.linalg.norm(r)
    own = 2 * eta / np.sqrt(pi) if r0 == 0 else erf(eta * r0) / r0
    recip = 4 * pi * np.sum(np.exp(-g2 / (4 * eta**2)) * np.cos(g @ r) / g2)
    return np.sum(erfc(eta * dist) / dist) - own + recip - pi / eta**2


def periodic_energy(L, charges, centres, widths, inverse_eps):
    """Energy per cell (eV) from the definition, as a reciprocal sum."""
    n = int(np.ceil(5.7 / min(widths) * L / (2 * pi)))
    g = 2 * pi * np.arange(-n, n + 1) / L
    rho = np.zeros((2 * n + 1,) * 3, complex)
    for q, c, s in zip(charges, centres, widths):
        f = [np.exp(-0.5 * (g * s)**2 - 1j * g * x) for x in c]
        rho += q * f[0][:, None, None] * f[1][None, :, None] * f[2][None, None, :]
    g2 = g[:, None, None]**2 + g[None, :, None]**2 + g[None, None, :]**2
    g2[n, n, n] = 1.0
    term = np.abs(rho)**2 * inverse_eps(g2) / g2
    term[n, n, n] = 0.0
    return 2 * pi * k_e / L**3 * term.sum()


def isolated_energy(charges, centres, widths, inverse_eps):
    """Energy (eV) of the single density, by wave-vector quadrature."""
    x, w = np.polynomial.legendre.leggauss(500)
    top = 8.0 / min(widths)
    kk, w = 0.5 * top * (x + 1), 0.5 * top * w
    s = np.zeros_like(kk)
    for qi, ci, si in zip(charges, centres, widths):
        for qj, cj, sj in zip(charges, centres, widths):
            d = np.linalg.norm(ci - cj)
            s += qi * qj * np.exp(-kk**2 * (si**2 + sj**2) / 2) * np.sinc(kk * d / pi)
    return k_e / pi * np.sum(w * s * inverse_eps(kk**2))


def gaussian_moments(charges, centres, widths):
    q = charges.sum()
    p = charges @ centres
    Q = np.sum(charges * (np.sum(centres**2, axis=1) + 3 * widths**2))
    return q, p, Q


def quadrature_moments(charges, centres, widths, origin):
    """Moments about an origin by summing the density on a spatial grid."""
    h = 0.04
    x = np.arange(-1.6, 1.8, h)
    rho = np.zeros((len(x),) * 3)
    for q, c, s in zip(charges, centres, widths):
        f = [np.exp(-(x - a)**2 / (2 * s**2)) / np.sqrt(2 * pi * s**2) for a in c]
        rho += q * f[0][:, None, None] * f[1][None, :, None] * f[2][None, None, :]
    rho *= h**3
    p, Q = np.zeros(3), 0.0
    for axis in range(3):
        other = tuple(a for a in range(3) if a != axis)
        line = rho.sum(axis=other)
        p[axis] = line @ (x - origin[axis])
        Q += line @ (x - origin[axis])**2
    return rho.sum(), p, Q


def pairs(charges, centres):
    for i in range(len(charges)):
        for j in range(i):
            yield charges[i] * charges[j], centres[i] - centres[j]


# Kernel: Madelung constant, quadratic term and fourth-order harmonic
alpha = -regular_kernel([0, 0, 0])
assert abs(alpha + regular_kernel([0, 0, 0], 2.5)) < 1e-11
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
site_potential = -alpha
for c in fcc[1:]:
    site_potential += regular_kernel(c) + 1 / np.linalg.norm(c)
for c in fcc + np.array([.5, 0, 0]):
    c = c - np.round(c - 1e-9)
    site_potential -= regular_kernel(c) + 1 / np.linalg.norm(c)
rocksalt = -0.5 * site_potential
odd = np.arange(1, 40, 2)
root = np.sqrt(odd[:, None]**2 + odd[None, :]**2)
rocksalt_series = 12 * pi * np.sum(1 / np.cosh(pi * root / 2)**2)
assert abs(rocksalt - rocksalt_series) < 1e-10

lattice = integer_grid(30)
R = np.linalg.norm(lattice, axis=1)
keep = R <= 30
lattice_sum4 = np.sum(eval_legendre(4, lattice[keep, 0] / R[keep]) / R[keep]**5)


def harmonic4(d):
    """Fourth-order cubic harmonic, equal to r^4 along a cube axis."""
    return (np.sum(d**4) - 0.6 * np.sum(d**2)**2) / 0.4


for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    d = 0.05 * np.array(direction) / np.linalg.norm(direction)
    remainder = regular_kernel(d) + alpha - 2 * pi * (d @ d) / 3
    # relative error left by the sixth-order harmonic is of order (0.05)^2
    assert abs(remainder / (lattice_sum4 * harmonic4(d)) - 1) < 0.01


def derived_terms(L, charges, centres, widths, eps):
    q, p, Q = gaussian_moments(charges, centres, widths)
    first = -k_e * alpha * q**2 / (2 * eps * L)
    third = 2 * pi * k_e * (q * Q - p @ p) / (3 * eps * L**3)
    fifth = k_e / eps * lattice_sum4 / L**5 * sum(
        qq * harmonic4(d) for qq, d in pairs(charges, centres))
    # generous bound on the sixth-order harmonic, used as the tolerance
    bound = 3 * k_e / eps / L**7 * sum(
        abs(qq) * np.sum(d**2)**3 for qq, d in pairs(charges, centres))
    return first, third, fifth, bound


def tail_overlap(L, charges, centres, widths, eps):
    total = 0.0
    for qi, ci, si in zip(charges, centres, widths):
        for qj, cj, sj in zip(charges, centres, widths):
            d = np.linalg.norm(ci - cj + L * integer_grid(2), axis=1)
            total -= qi * qj * np.sum(erfc(d / np.sqrt(2 * (si**2 + sj**2))) / d)
    return k_e * total / (2 * eps)


# Asymmetric clusters, one charged and one neutral, in vacuum
def vacuum(k2):
    return np.ones_like(k2)


cluster = np.array([[.20, .05, -.10], [-.15, .10, .05], [.05, -.20, .10], [-.05, 0, -.15]])
cluster_widths = np.array([.08, .10, .12, .09])
for last in (-0.5, -2.5):
    charges = np.array([2.0, -1.0, 1.5, last])
    for L in (1.8, 2.7):
        shift = (periodic_energy(L, charges, cluster, cluster_widths, vacuum)
                 - isolated_energy(charges, cluster, cluster_widths, vacuum))
        t1, t3, t5, bound = derived_terms(L, charges, cluster, cluster_widths, 1.0)
        assert bound < 0.05 * abs(t3)
        assert abs(shift - t1 - t3 - t5) < bound + 1e-9

# Worked example: P(+1) next to a vacancy(-2) in silicon
a_si, eps_si = 0.543, 11.7
bond = a_si * np.sqrt(3) / 4
axis111 = np.ones(3) / np.sqrt(3)
charges = np.array([1.0, -2.0])
centres = np.array([bond * axis111, np.zeros(3)])
widths = np.array([0.05, 0.20])
model = (charges, centres, widths)


def constant_screening(k2):
    return np.ones_like(k2) / eps_si


q, p, Q = gaussian_moments(*model)
invariant = q * Q - p @ p
print(f"k = e^2/(4 pi eps0): {k_e:.6f} eV nm")
print(f"Madelung constant alpha: {alpha:.6f}")
print(f"rock-salt constant, kernel / series: {rocksalt:.8f} / {rocksalt_series:.8f}")
print(f"fourth-order lattice sum: {lattice_sum4:.4f}")
print(f"Si lattice constant (rough): {a_si} nm; eps (rough): {eps_si}")
print(f"charges P, vacancy: {charges[0]:+.0f}, {charges[1]:+.0f} e; net {q:+.0f} e")
print(f"Gaussian widths P, vacancy: {widths[0]:.2f}, {widths[1]:.2f} nm")
print(f"P-vacancy distance along [111]: {bond:.4f} nm")
print("Moments by quadrature: p along [111] (e nm), Q (e nm^2), qQ-p^2 (e^2 nm^2)")
for name, origin in (("vacancy", centres[1]), ("phosphorus", centres[0]),
                     ("charge centre", p / q)):
    qn, pn, Qn = quadrature_moments(*model, origin)
    value = qn * Qn - pn @ pn
    assert abs(value - invariant) < 1e-6
    print(f"  origin {name}: {pn @ axis111 + 0.0:.4f}, {Qn:.4f}, {value:.5f}")

isolated = isolated_energy(*model, constant_screening)
self_part = np.sum(charges**2 / (2 * np.sqrt(pi) * widths))
pair_part = charges[0] * charges[1] * erf(bond / np.sqrt(2 * np.sum(widths**2))) / bond
assert abs(isolated - k_e * (self_part + pair_part) / eps_si) < 1e-9
print(f"isolated energy in the dielectric: {isolated:.6f} eV")
print("Cell: shift = E_per-E_iso, L^-1, L^-3, remainder, L^-5 term, overlap (meV)")
remainders = {}
for m in (2, 3, 4, 5, 6):
    L = m * a_si
    shift = periodic_energy(L, *model, constant_screening) - isolated
    t1, t3, t5, bound = derived_terms(L, *model, eps_si)
    overlap = tail_overlap(L, *model, eps_si)
    remainders[m] = shift - t1 - t3
    assert abs(remainders[m] - t5 - overlap) < bound + 1e-9
    if m < 6:
        row = [1e3 * v for v in (shift, t1, t3, remainders[m], t5, overlap)]
        print(f"  {8*m**3} atoms, L={L:.3f} nm: " + ", ".join(f"{v:.4f}" for v in row))
power = np.log(remainders[3] / remainders[6]) / np.log(2)
assert abs(power - 5) < 0.05
print(f"remainder falls as L^-n between 3a and 6a, n = {power:.3f}")

# Effects left out, for the 216-atom cell
L = 3 * a_si
t1, t3, t5, bound = derived_terms(L, *model, eps_si)
bohr = const.physical_constants["Bohr radius"][0] * 1e9
valence_density = 32 / a_si**3
k_tf2 = 4 * (3 * pi**2 * valence_density)**(1 / 3) / (pi * bohr)


def dispersive_screening(k2):
    return 1 / (1 + 1 / (1 / (eps_si - 1) + k2 / k_tf2))


curvature = (1 - 1 / eps_si)**2 / k_tf2
dispersion = -2 * pi * k_e * q**2 * curvature / L**3
shift_disp = (periodic_energy(L, *model, dispersive_screening)
              - isolated_energy(*model, dispersive_screening))
assert abs(shift_disp - t1 - t3 - t5 - dispersion) < bound + 1e-7
print("Neglected effects, 216-atom cell (eps(k) from a simple isotropic model, not silicon's bands):")
print(f"  Thomas-Fermi wave vector: {np.sqrt(k_tf2):.3f} 1/nm")
print(f"  curvature c of 1/eps(k): {curvature:.6f} nm^2")
print(f"  shift with eps(k), direct sum: {1e3*shift_disp:.4f} meV")
print(f"  eps(k) term, derived: {1e3*dispersion:.4f} meV")
print(f"  eps(k) term / constant-eps L^-3 term: {dispersion/t3:.3f}")
eps_alt = 13.0
alt = derived_terms(L, *model, eps_alt)
change = alt[0] + alt[1] - t1 - t3
print(f"  change if eps = {eps_alt} (rough upper value): {1e3*change:.3f} meV")

step = 1e-4
u = bond / L
slope = (regular_kernel((u + step) * axis111)
         - regular_kernel((u - step) * axis111)) / (2 * step)
field = k_e / eps_si * charges[0] * slope / L**2
field_formula = k_e / eps_si * 4 * pi * np.linalg.norm(p) / (3 * L**3)
# the fourth-order harmonic changes the field by a few per cent here
assert abs(field / field_formula - 1) < 0.06
polarizability = 0.03
relaxation = -0.5 * polarizability * field**2 / k_e
print(f"  image field at vacancy, lattice sum: {10*field:.4f} MV/cm")
print(f"  image field at vacancy, leading formula: {10*field_formula:.4f} MV/cm")
print(f"  polarizability volume assumed: {polarizability} nm^3")
print(f"  polarization energy in that field: {1e3*relaxation:.5f} meV")

# A boundary cut moves P by one lattice vector: same crystal, other moments
cut_centres = centres.copy()
cut_centres[0, 0] -= L
qc, pc, Qc = gaussian_moments(charges, cut_centres, widths)
cut_value = qc * Qc - pc @ pc
energy_whole = periodic_energy(L, *model, constant_screening)
energy_cut = periodic_energy(L, charges, cut_centres, widths, constant_screening)
assert abs(energy_whole - energy_cut) < 1e-9
assert abs(cut_value - invariant) > 1.0
print(f"periodic energy, pair whole / cut: {energy_whole:.6f} / {energy_cut:.6f} eV")
print(f"qQ-p^2, pair whole / cut: {invariant:.4f} / {cut_value:.4f} e^2 nm^2")
print("checks complete")
```

Output:

```
k = e^2/(4 pi eps0): 1.439965 eV nm
Madelung constant alpha: 2.837297
rock-salt constant, kernel / series: 1.74756459 / 1.74756459
fourth-order lattice sum: 3.1082
Si lattice constant (rough): 0.543 nm; eps (rough): 11.7
charges P, vacancy: +1, -2 e; net -1 e
Gaussian widths P, vacancy: 0.05, 0.20 nm
P-vacancy distance along [111]: 0.2351 nm
Moments by quadrature: p along [111] (e nm), Q (e nm^2), qQ-p^2 (e^2 nm^2)
  origin vacancy: 0.2351, -0.1772, 0.12193
  origin phosphorus: 0.4703, -0.3431, 0.12193
  origin charge centre: -0.0000, -0.1219, 0.12193
isolated energy in the dielectric: 0.607840 eV
Cell: shift = E_per-E_iso, L^-1, L^-3, remainder, L^-5 term, overlap (meV)
  64 atoms, L=1.086 nm: -135.3921, -160.7722, 24.5387, 0.8415, 1.0320, -0.1657
  216 atoms, L=1.629 nm: -99.7763, -107.1815, 7.2707, 0.1345, 0.1359, -0.0000
  512 atoms, L=2.172 nm: -77.2867, -80.3861, 3.0673, 0.0321, 0.0322, -0.0000
  1000 atoms, L=2.715 nm: -62.7279, -64.3089, 1.5705, 0.0105, 0.0106, -0.0000
remainder falls as L^-n between 3a and 6a, n = 4.988
Neglected effects, 216-atom cell (eps(k) from a simple isotropic model, not silicon's bands):
  Thomas-Fermi wave vector: 20.862 1/nm
  curvature c of 1/eps(k): 0.001922 nm^2
  shift with eps(k), direct sum: -103.7983 meV
  eps(k) term, derived: -4.0222 meV
  eps(k) term / constant-eps L^-3 term: -0.553
  change if eps = 13.0 (rough upper value): 9.991 meV
  image field at vacancy, lattice sum: 0.2690 MV/cm
  image field at vacancy, leading formula: 0.2804 MV/cm
  polarizability volume assumed: 0.03 nm^3
  polarization energy in that field: -0.00754 meV
periodic energy, pair whole / cut: 0.508063 / 0.508063 eV
qQ-p^2, pair whole / cut: 0.1219 / -4.3008 e^2 nm^2
checks complete
```
